# Ballistic current from tabulated band turning points without differentiating energies: a program that tests the result

```python
"""
Ballistic current from a tabulated periodic one-dimensional band.
Result under test, in atomic units:
  I = g/(2 pi) * sum over rising segments [W(E_min) - W(E_max)]
  W(E) = kT ln(1+exp((mu_S-E)/kT)) - kT ln(1+exp((mu_D-E)/kT))
g: degeneracy; mu_S, mu_D: source and drain chemical potentials;
theta = k*a: dimensionless wave number; a: lattice period.
Energies are in eV. A current integral in eV is converted to microamperes
at the end. Carrier energy is positive upward, also for holes.
For a slow monotonic potential drop V from source to drain, and a band
with E(k) = E(-k), the segment top becomes max(E_max - V, E_min).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
AU_CURRENT = const.physical_constants["atomic unit of current"][0]
G = 2
MICROAMP = G / (2 * np.pi) / HARTREE * AU_CURRENT * 1e6

t1, t2 = -0.20, 0.08
period = 5.4
length_nm = 15.0
temperature = 300.0
bias = 0.40
kT = KB * temperature
CAMEL = np.array([2 * t1, 2 * t2], dtype=complex)


def band(theta, coeff=CAMEL, order=0):
    """Band energy or its analytic derivative with respect to theta."""
    result = np.zeros_like(np.asarray(theta, dtype=float))
    for n, c in enumerate(coeff, 1):
        result = result + np.real(c * (1j * n)**order
                                  * np.exp(1j * n * theta))
    return result


def grid(n, offset=0.0):
    return -np.pi + 2 * np.pi * (np.arange(n) + offset) / n


def turning_points(table, prominence=0.0, refine=False):
    """Paired minima and maxima of the rising segments of a cyclic table."""
    n = len(table)
    start = int(np.argmin(table))
    turning, candidate, rising = [start], start, True
    for step in range(1, n + 1):
        j = (start + step) % n
        gain = (table[j] - table[candidate]) * (1 if rising else -1)
        if gain > 0:
            candidate = j
        elif -gain > prominence:
            turning.append(candidate)
            candidate, rising = j, not rising
    assert len(turning) % 2 == 0
    values = []
    for j in turning:
        value = table[j]
        if refine:
            left, right = table[j - 1], table[(j + 1) % n]
            value -= (right - left)**2 / (8 * (right - 2 * value + left))
        values.append(value)
    return np.array(values[0::2]), np.array(values[1::2])


def W(energy, mu_s, mu_d, thermal):
    return thermal * (np.logaddexp(0, (mu_s - energy) / thermal)
                      - np.logaddexp(0, (mu_d - energy) / thermal))


def endpoint_sum(minima, maxima, mu_s, mu_d, thermal, drop=0.0):
    tops = np.maximum(maxima - drop, minima)
    return np.sum(W(minima, mu_s, mu_d, thermal)
                  - W(tops, mu_s, mu_d, thermal))


def direct_integral(mu_s, mu_d, thermal, coeff=CAMEL, n=400000):
    """Definition: velocity times occupation, integrated over the zone."""
    theta = grid(n, 0.5)
    velocity = band(theta, coeff, 1)
    mu = np.where(velocity > 0, mu_s, mu_d)
    occupation = expit((mu - band(theta, coeff)) / thermal)
    return np.sum(velocity * occupation) * 2 * np.pi / n


theta0 = np.arccos(-t1 / (4 * t2))
extrema = np.array([-theta0, theta0, 0.0, np.pi])
E_min, E_mid, E_top = band(np.array([theta0, 0.0, np.pi]))
mu_s = E_min + 0.03
mu_d = mu_s - bias
exact = direct_integral(mu_s, mu_d, kT)

# Exact endpoints against the defining integral.
analytic = endpoint_sum(np.array([E_min, E_min]),
                        np.array([E_mid, E_top]), mu_s, mu_d, kT)
assert abs(analytic - exact) < 1e-8

# A band without inversion symmetry, at bias and at equilibrium.
skew = np.array([0.10 + 0.05j, 0.03 - 0.06j, 0.05])
skew_points = turning_points(band(grid(4000), skew), refine=True)
for drain in (-0.12, 0.02):
    from_points = endpoint_sum(*skew_points, 0.02, drain, kT)
    from_definition = direct_integral(0.02, drain, kT, skew)
    assert abs(from_points - from_definition) < 2e-7

# A half-zone table: absolute changes of W.
half = band(np.linspace(0, np.pi, 2001))
half_sum = np.sum(np.abs(np.diff(W(half, mu_s, mu_d, kT))))
assert abs(half_sum - exact) < 1e-6

# Table error over grid offsets.
offsets = (np.arange(50) + 0.5) / 50
max_curvature = np.max(np.abs(band(grid(10000), order=2)))
loss, vertex_rms = {}, {}
for n in (60, 120):
    errors, vertex_errors = [], []
    for shift in offsets:
        table = band(grid(n, shift))
        points = turning_points(table)
        errors.append(exact - endpoint_sum(*points, mu_s, mu_d, kT))
        refined_min = turning_points(table, refine=True)[0]
        vertex_errors.extend(refined_min - E_min)
    errors = np.array(errors)
    spacing = 2 * np.pi / n
    assert errors.min() > -1e-8
    assert errors.max() <= 4 * max_curvature * spacing**2 / 8
    loss[n] = errors.mean()
    vertex_rms[n] = np.sqrt(np.mean(np.square(vertex_errors)))
energy_ext = band(extrema)
f_difference = (expit((mu_s - energy_ext) / kT)
                - expit((mu_d - energy_ext) / kT))
predicted_loss = np.sum(f_difference * np.abs(band(extrema, order=2))
                        ) * (2 * np.pi / 120)**2 / 24
assert abs(loss[120] / predicted_loss - 1) < 0.05
assert 3.6 < loss[60] / loss[120] < 4.4
assert 6 < vertex_rms[60] / vertex_rms[120] < 10

# Endpoint sum against differentiated table energies.
method_rms = {}
for temp in (300.0, 10.0):
    thermal = KB * temp
    reference = direct_integral(mu_s, mu_d, thermal)
    log_errors, difference_errors = [], []
    for shift in offsets:
        table = band(grid(60, shift))
        log_errors.append(endpoint_sum(*turning_points(table),
                                      mu_s, mu_d, thermal) - reference)
        # Central difference times spacing is half the two-step change.
        rise = (np.roll(table, -1) - np.roll(table, 1)) / 2
        mu = np.where(rise > 0, mu_s, mu_d)
        difference_errors.append(
            np.sum(rise * expit((mu - table) / thermal)) - reference)
    method_rms[temp] = (np.sqrt(np.mean(np.square(log_errors))),
                        np.sqrt(np.mean(np.square(difference_errors))))
assert method_rms[10.0][1] > 3 * method_rms[10.0][0]

# False turning points from noise, and their removal.
noise, prominence = 0.0002, 0.002
rng = np.random.default_rng(7)
noise_error = {}
for n in (500, 2000):
    table = band(grid(n)) + noise * rng.standard_normal(n)
    raw = endpoint_sum(*turning_points(table), mu_s, mu_d, kT)
    clean = endpoint_sum(*turning_points(table, prominence),
                         mu_s, mu_d, kT)
    noise_error[n] = (raw / exact - 1, clean / exact - 1)
    assert abs(noise_error[n][1]) < 0.04
assert noise_error[2000][0] > 0.10
assert noise_error[2000][0] > noise_error[500][0]

# Landauer transmission of the chain, two sites per block.
INTRA = np.array([[0, t1], [t1, 0]], dtype=complex)
NEXT = np.array([[t2, 0], [t1, t2]], dtype=complex)


def dagger(matrix):
    return np.conj(np.swapaxes(matrix, -1, -2))


def lead_self_energy(z, onsite, hop):
    alpha = np.broadcast_to(hop, z.shape)
    beta = np.broadcast_to(hop.T, z.shape)
    bulk = np.broadcast_to(onsite, z.shape)
    surface = bulk
    for _ in range(34):
        green = np.linalg.inv(z - bulk)
        forward = alpha @ green @ beta
        surface = surface + forward
        bulk = bulk + forward + beta @ green @ alpha
        alpha = alpha @ green @ alpha
        beta = beta @ green @ beta
    return hop @ np.linalg.inv(z - surface) @ hop.T


def transmission(energies, drop, ramp_nm):
    cells = int(round(ramp_nm * 10 / (2 * period)))
    position = np.linspace(0, 1, 2 * cells)
    potential = -drop * (1 - np.cos(np.pi * position)) / 2
    z = (np.asarray(energies) + 1e-6j)[:, None, None] * np.eye(2)
    sigma_l = lead_self_energy(z, INTRA, NEXT.T)
    sigma_r = lead_self_energy(z, INTRA - drop * np.eye(2), NEXT)
    green = None
    for c in range(cells):
        block = z - INTRA - np.diag(potential[2 * c:2 * c + 2])
        if c == 0:
            block = block - sigma_l
        else:
            block = block - NEXT.T @ green @ NEXT
        if c == cells - 1:
            block = block - sigma_r
        green = np.linalg.inv(block)
        through = green if c == 0 else through @ NEXT @ green
    gamma_l = 1j * (sigma_l - dagger(sigma_l))
    gamma_r = 1j * (sigma_r - dagger(sigma_r))
    product = gamma_l @ through @ gamma_r @ dagger(through)
    return np.trace(product, axis1=1, axis2=2).real


probe = np.array([-0.30, -0.27, -0.25, -0.20, 0.10, 0.50, 0.58])
flat_T = transmission(probe, 0.0, length_nm)
fine_table = band(grid(4000))
crossings = np.array([np.sum((fine_table <= e)
                             & (np.roll(fine_table, -1) > e))
                      for e in probe])
assert np.max(np.abs(flat_T - crossings)) < 0.005

energy_step = 0.00025
energies = E_min + energy_step * (np.arange(2200) + 0.5)
exact_points = (np.array([E_min, E_min]), np.array([E_mid, E_top]))
ramp = {}
for voltage in (0.02, bias):
    drain = mu_s - voltage
    flat = endpoint_sum(*exact_points, mu_s, drain, kT)
    window = endpoint_sum(*exact_points, mu_s, drain, kT, voltage)
    difference = (expit((mu_s - energies) / kT)
                  - expit((drain - energies) / kT))
    quantum = [np.sum(transmission(energies, voltage, size)
                      * difference) * energy_step
               for size in (length_nm, 60.0)]
    ramp[voltage] = (flat, window, quantum[0], quantum[1])
    assert abs(quantum[1] / window - 1) < 0.05
assert ramp[bias][2] < 0.8 * ramp[bias][0]
assert (abs(ramp[bias][3] / ramp[bias][1] - 1)
        < abs(ramp[bias][2] / ramp[bias][1] - 1))

# Worked table and neglected effects.
table = band(grid(60))
raw_points = turning_points(table)
refined_points = turning_points(table, refine=True)
table_current = endpoint_sum(*raw_points, mu_s, mu_d, kT)
refined_current = endpoint_sum(*refined_points, mu_s, mu_d, kT)
global_only = endpoint_sum(np.array([E_min]), np.array([E_top]),
                           mu_s, mu_d, kT)
assert abs(refined_current - exact) < abs(table_current - exact)

curvature = float(band(theta0, order=2))
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20
mass = hbar2_over_m / (curvature * period**2)
channel_sites = length_nm * 10 / period


def tunnel_integrand(depth):
    energy = E_min - depth
    difference = (expit((mu_s - energy) / kT)
                  - expit((mu_d - energy) / kT))
    return 2 * difference * np.exp(
        -2 * channel_sites * np.sqrt(2 * depth / curvature))


tunnel = quad(tunnel_integrand, 0, 0.1, points=[0.0001, 0.001, 0.01])[0]
mean_free_path = 20.0
scattering_factor = mean_free_path / (mean_free_path + length_nm)
subband_gap = 0.10
second = endpoint_sum(exact_points[0] + subband_gap,
                      exact_points[1] + subband_gap, mu_s, mu_d, kT)
hot = endpoint_sum(*exact_points, mu_s, mu_d, KB * 400)

wire_radius, oxide, permittivity = 2.0, 1.0, 3.9
capacitance = (2 * np.pi * const.epsilon_0 * permittivity
               / np.log((wire_radius + oxide) / wire_radius))
density_theta = grid(20000, 0.5)
density_energy = band(density_theta)
density_velocity = band(density_theta, order=1)


def line_density(shift, drain):
    mu = np.where(density_velocity > 0, mu_s, drain)
    filling = expit((mu - density_energy - shift) / kT)
    return G * np.mean(filling) / (period * 1e-10)


equilibrium_density = line_density(0.0, mu_s)
biased_density = line_density(0.0, mu_d)


def charge_balance(shift):
    change = line_density(shift, mu_d) - equilibrium_density
    return shift - const.e * change / capacitance


barrier_shift = brentq(charge_balance, -0.3, 0.0)
charged = endpoint_sum(exact_points[0] + barrier_shift,
                       exact_points[1] + barrier_shift, mu_s, mu_d, kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"t1, t2: {t1:.2f}, {t2:.2f} eV; period: {period:.1f} angstrom")
print(f"T: {temperature:.0f} K; bias: {bias:.2f} V; L: {length_nm:.0f} nm")
show("thermal energy kT", kT, "eV", 5)
show("theta at minimum", theta0, "rad")
print(f"E minimum, centre, edge: {E_min:.4f}, {E_mid:.4f}, {E_top:.4f} eV")
print(f"mu source, drain: {mu_s:.4f}, {mu_d:.4f} eV")
print(f"W minimum, centre, edge: {W(E_min, mu_s, mu_d, kT):.6f}, "
      f"{W(E_mid, mu_s, mu_d, kT):.6f}, "
      f"{W(E_top, mu_s, mu_d, kT):.2e} eV")
show("current per eV of endpoint sum", MICROAMP, "uA/eV")
print("60-entry minima:", np.round(raw_points[0], 6), "eV")
print("60-entry maxima:", np.round(raw_points[1], 6), "eV")
print("refined minima:", np.round(refined_points[0], 6), "eV")
show("endpoint sum, exact extrema", analytic, "eV", 6)
show("current, direct quadrature", exact * MICROAMP, "uA", 5)
show("current, exact extrema", analytic * MICROAMP, "uA", 5)
show("current, 60 entries", table_current * MICROAMP, "uA", 5)
show("current, 60 entries refined", refined_current * MICROAMP, "uA", 5)
show("current, global extrema only", global_only * MICROAMP, "uA", 5)
for n in (60, 120):
    print(f"mean table loss, N={n}: {loss[n]*MICROAMP:.5f} uA")
show("predicted mean loss, N=120", predicted_loss * MICROAMP, "uA", 5)
for n in (60, 120):
    print(f"refined minimum rms error, N={n}: {vertex_rms[n]:.2e} eV")
for temp, pair in method_rms.items():
    print(f"rms error at {temp:.0f} K, endpoints / differences: "
          f"{pair[0]*MICROAMP:.5f} / {pair[1]*MICROAMP:.5f} uA")
print(f"noise, prominence: {noise*1000:.1f}, {prominence*1000:.1f} meV")
for n, pair in noise_error.items():
    print(f"noise error N={n}, raw / pruned: "
          f"{100*pair[0]:.2f} / {100*pair[1]:.2f} %")
print("probe energies:", probe, "eV")
print("flat-chain transmission:", np.round(np.abs(flat_T), 4))
print("rising-segment crossings:", crossings)
for voltage, values in ramp.items():
    print(f"V={voltage:.2f} V, flat / window: "
          f"{values[0]*MICROAMP:.4f} / {values[1]*MICROAMP:.4f} uA")
    print(f"V={voltage:.2f} V, quantum 15 / 60 nm: "
          f"{values[2]*MICROAMP:.4f} / {values[3]*MICROAMP:.4f} uA")
show("mass at minimum", mass, "electron masses", 3)
show("mean field", bias / (length_nm * 1e-7) / 1e6, "MV/cm", 3)
show("WKB tunnelling addition", tunnel * MICROAMP, "uA", 5)
show("chosen mean free path", mean_free_path, "nm", 1)
show("scattering factor", scattering_factor, "", 3)
show("chosen second-subband spacing", subband_gap, "eV", 2)
show("second-subband addition", second * MICROAMP, "uA")
show("current at 400 K, same levels", hot * MICROAMP, "uA")
print(f"wire radius, oxide: {wire_radius:.1f}, {oxide:.1f} nm; "
      f"relative permittivity: {permittivity:.1f}")
show("gate capacitance", capacitance * 1e10, "pF/cm", 3)
print(f"flat-channel line density, V=0 / biased: {equilibrium_density*1e-9:.4f} / "
      f"{biased_density*1e-9:.4f} per nm")
show("self-consistent barrier shift, flat channel", barrier_shift, "eV")
show("current with shifted barrier", charged * MICROAMP, "uA")
print("ALL CHECKS PASSED")
```

Printed output:

```
t1, t2: -0.20, 0.08 eV; period: 5.4 angstrom
T: 300 K; bias: 0.40 V; L: 15 nm
thermal energy kT: 0.02585 eV
theta at minimum: 0.8957 rad
E minimum, centre, edge: -0.2850, -0.2400, 0.5600 eV
mu source, drain: -0.2550, -0.6550 eV
W minimum, centre, edge: 0.037047, 0.011492, 5.26e-16 eV
current per eV of endpoint sum: 77.4809 uA/eV
60-entry minima: [-0.284557 -0.284557] eV
60-entry maxima: [-0.24  0.56] eV
refined minima: [-0.285062 -0.285062] eV
endpoint sum, exact extrema: 0.062601 eV
current, direct quadrature: 4.85039 uA
current, exact extrema: 4.85039 uA
current, 60 entries: 4.79820 uA
current, 60 entries refined: 4.85774 uA
current, global extrema only: 2.87041 uA
mean table loss, N=60: 0.02401 uA
mean table loss, N=120: 0.00601 uA
predicted mean loss, N=120: 0.00602 uA
refined minimum rms error, N=60: 4.39e-05 eV
refined minimum rms error, N=120: 5.51e-06 eV
rms error at 300 K, endpoints / differences: 0.02844 / 0.03267 uA
rms error at 10 K, endpoints / differences: 0.03603 / 0.26340 uA
noise, prominence: 0.2, 2.0 meV
noise error N=500, raw / pruned: 2.00 / 0.28 %
noise error N=2000, raw / pruned: 37.87 / 1.14 %
probe energies: [-0.3  -0.27 -0.25 -0.2   0.1   0.5   0.58] eV
flat-chain transmission: [0.     1.9988 1.9988 0.9998 0.9999 0.9998 0.    ]
rising-segment crossings: [0 2 2 1 1 1 0]
V=0.02 V, flat / window: 1.6844 / 1.4137 uA
V=0.02 V, quantum 15 / 60 nm: 1.3991 / 1.4084 uA
V=0.40 V, flat / window: 4.8504 / 2.8704 uA
V=0.40 V, quantum 15 / 60 nm: 2.8441 / 2.8629 uA
mass at minimum: 0.670 electron masses
mean field: 0.267 MV/cm
WKB tunnelling addition: 0.01496 uA
chosen mean free path: 20.0 nm
scattering factor: 0.571
chosen second-subband spacing: 0.10 eV
second-subband addition: 0.2353 uA
current at 400 K, same levels: 5.1845 uA
wire radius, oxide: 2.0, 1.0 nm; relative permittivity: 3.9
gate capacitance: 5.351 pF/cm
flat-channel line density, V=0 / biased: 0.9536 / 0.4768 per nm
self-consistent barrier shift, flat channel: -0.0516 eV
current with shifted barrier: 9.5377 uA
ALL CHECKS PASSED
```
